# Relabelling identical oxygens in a hafnia switching-path calculation: a numerical check

```python
"""
Result under test: permuting identical oxygens in the final structure alone
keeps its energy but can change the interpolated path and its barrier.
Model: two mobile oxygens per repeat c of a column along the polar axis z.
Hf planes are h=c/2 apart; z=0 is a cage centre; oxygen wells lie at +d and -d.
A configuration is (z1, x1, z2, x2), with x a lateral displacement.
Lengths are in nm, energies in eV per two-oxygen repeat, charge in units of e.
Parameters are round model values in the rough regime of polar hafnia.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import label
from scipy.optimize import minimize_scalar

c, d = 0.50, 0.05
h = c / 2
volume = 0.065
charge = -2.0
B = 0.25
spring = 200.0
pair_at_h, rho = 0.08, 0.025
k = 2 * np.pi / h
cos0 = np.cos(k * d)
images = np.arange(-2, 3) * c


def site(z, g=0.0):
    u = np.cos(k * z)
    return B * (u - cos0)**2 * (1 + g * u)


def pair(r):
    return pair_at_h * np.exp((h - r) / rho)


def energy(z1, x1, z2, x2, g=0.0):
    total = site(z1, g) + site(z2, g) + spring * (x1**2 + x2**2) / 2
    for shift in images:
        total = total + pair(np.hypot(z2 - z1 + shift, x2 - x1))
    return total


def gradient(p):
    """Gradient for an array of configurations with g=0."""
    z1, x1, z2, x2 = p.T
    dz = (z2 - z1)[:, None] + images
    dx = (x2 - x1)[:, None]
    r = np.hypot(dz, dx)
    f = -pair(r) / (rho * r)
    fz, fx = (f * dz).sum(1), (f * dx).sum(1)
    s1 = -2 * B * k * np.sin(k * z1) * (np.cos(k * z1) - cos0)
    s2 = -2 * B * k * np.sin(k * z2) * (np.cos(k * z2) - cos0)
    return np.stack([s1 - fz, spring * x1 - fx,
                     s2 + fz, spring * x2 + fx], axis=1)


def hessian(p, step=1e-5):
    shifts = step * np.eye(4)
    m = (gradient(p + shifts) - gradient(p - shifts)) / (2 * step)
    return (m + m.T) / 2


def straight(a, b, n=61):
    t = np.linspace(0, 1, n)[:, None]
    return a + t * (b - a)


def profile(path):
    return energy(*path.T)


# Endpoints: the same final crystal with three choices of labels and images.
A = np.array([d, 0, h + d, 0])
direct = np.array([-d, 0, h - d, 0])
swap = direct[[2, 3, 0, 1]]
raw_move = swap - A
wrapped_move = raw_move.copy()
wrapped_move[[0, 2]] -= c * np.round(raw_move[[0, 2]] / c)
wrapped = A + wrapped_move
targets = {"direct": direct, "raw swap": swap, "wrapped swap": wrapped}
E_A = energy(*A)
for target in targets.values():
    assert abs(energy(*target) - E_A) < 1e-7

# Symmetry, gradient and stability tests on general configurations.
rng = np.random.default_rng(4)
P = A + rng.uniform(-0.03, 0.03, (8, 4))
Q = direct + rng.uniform(-0.03, 0.03, (8, 4))
order = [2, 3, 0, 1]
change_one = 0.0
for p, q in zip(P, Q):
    assert abs(energy(*p) - energy(*p[order])) < 1e-7
    original = profile(straight(p, q))
    both = profile(straight(p[order], q[order]))
    one = profile(straight(p, q[order]))
    assert np.allclose(original, both, atol=1e-7)
    change_one = max(change_one, np.max(np.abs(original - one)))
assert change_one > 0.1
numeric = np.empty_like(P)
for j in range(4):
    delta = np.zeros(4)
    delta[j] = 1e-6
    numeric[:, j] = (profile(P + delta) - profile(P - delta)) / 2e-6
assert np.allclose(numeric, gradient(P), atol=2e-4, rtol=1e-5)
assert np.linalg.eigvalsh(hessian(A))[0] > 0
# Centring the lateral pair removes exactly the centre-of-mass spring energy.
xc = (P[:, 1] + P[:, 3]) / 2
centred = P.copy()
centred[:, 1] -= xc
centred[:, 3] -= xc
assert np.allclose(profile(P) - profile(centred), spring * xc**2, atol=1e-9)

formula_direct = 2 * B * (1 - cos0)**2
formula_wrapped = 2 * B * (1 + cos0)**2
saddles = [(A + direct) / 2, (A + wrapped) / 2]
for point in saddles:
    assert np.max(np.abs(gradient(point[None, :]))) < 1e-5
    assert np.sum(np.linalg.eigvalsh(hessian(point)) < 0) == 1

# Lowest connecting energy on a grid in z1, z2 and lateral separation X.
step = 0.005
z1_grid = -0.15 + step * np.arange(101)
z2_grid = -0.15 + step * np.arange(141)
X_grid = step * np.arange(61)
Z1 = z1_grid[:, None, None]
Z2 = z2_grid[None, :, None]
X = X_grid[None, None, :]


def connection_energy(landscape, target):
    def index(p):
        return (int(round((p[0] + 0.15) / step)),
                int(round((p[2] + 0.15) / step)), 0)
    ia, ib = index(A), index(target)
    low, high = 0.0, 8.0

    def connected(level):
        regions, _ = label(landscape <= level, structure=np.ones((3, 3, 3)))
        return regions[ia] > 0 and regions[ia] == regions[ib]

    assert connected(high)
    for _ in range(13):
        middle = (low + high) / 2
        if connected(middle):
            high = middle
        else:
            low = middle
    return high


grid = energy(Z1, -X / 2, Z2, X / 2) - E_A
lowest = {name: connection_energy(grid, t) for name, t in targets.items()}
assert abs(lowest["direct"] - formula_direct) < 0.01
assert abs(lowest["wrapped swap"] - formula_wrapped) < 0.01
assert lowest["raw swap"] > lowest["wrapped swap"] > lowest["direct"]


# String relaxation: downhill steps followed by equal spacing of the images.
def relax(path, steps):
    path = path.copy()
    t = np.linspace(0, 1, len(path))
    for _ in range(steps):
        move = np.clip(-2e-4 * gradient(path[1:-1]), -0.003, 0.003)
        path[1:-1] += move
        length = np.linalg.norm(np.diff(path, axis=0), axis=1)
        s = np.r_[0, np.cumsum(length)]
        s /= s[-1]
        path = np.stack([np.interp(t, s, path[:, j]) for j in range(4)], axis=1)
    return path


linear, relaxed = {}, {}
for name, target in targets.items():
    path = straight(A, target)
    linear[name] = profile(path).max() - E_A
    bow = np.array([0.01, 0.03, -0.01, -0.03])
    if name == "raw swap":
        bow = np.array([0.03, 0.10, 0.03, -0.10])
    path += np.sin(np.pi * np.linspace(0, 1, 61))[:, None] * bow
    path = relax(path, 4000)
    earlier = profile(path).max() - E_A
    path = relax(path, 1000)
    relaxed[name] = profile(path).max() - E_A
    assert abs(relaxed[name] - earlier) < 0.005
    # Finite grid and image spacing can each shift a maximum by about 0.01 eV.
    assert relaxed[name] > lowest[name] - 0.03
assert abs(relaxed["direct"] - formula_direct) < 0.005
assert abs(relaxed["wrapped swap"] - formula_wrapped) < 0.005

# A second landscape in which the shorter motion has the higher barrier
# in this two-oxygen cell; longer cells can restore the order.
g_counter = 0.6
grid2 = energy(Z1, -X / 2, Z2, X / 2, g_counter) - energy(*A, g_counter)
counter_direct = connection_energy(grid2, direct)
counter_wrapped = connection_energy(grid2, wrapped)
assert abs(counter_direct - 2 * site(0, g_counter)) < 0.01
assert abs(counter_wrapped - 2 * site(h / 2, g_counter)) < 0.01
assert counter_direct > counter_wrapped + 0.02
assert np.linalg.norm(direct - A) < np.linalg.norm(wrapped - A)

# Polarization change and work in a field.
to_uC = const.e * 1e18 * 100
field = 0.1
dP, work = {}, {}
for name, target in targets.items():
    total_move = (target - A)[[0, 2]].sum()
    dP[name] = charge * total_move / volume * to_uC
    work[name] = -field * charge * total_move
quantum = c / volume * to_uC
quanta = (dP["direct"] - dP["wrapped swap"]) / quantum
assert abs(quanta - round(quanta)) < 1e-9 and round(quanta) != 0
assert abs(dP["direct"] - dP["raw swap"]) < 1e-9
assert dP["direct"] * dP["wrapped swap"] < 0

# Sizes of effects outside the model.
kT = const.k * 300 / const.e
rate_gap = (formula_wrapped - formula_direct) / (kT * np.log(10))
mass = 15.999 * const.atomic_mass
crossover = []
for point in saddles:
    curvature = -np.linalg.eigvalsh(hessian(point))[0] * const.e * 1e18
    omega = np.sqrt(curvature / mass)
    crossover.append(const.hbar * omega / (2 * np.pi * const.k))
assert max(crossover) < 300
stiffness, softening = 400.0, 10.0
elastic = stiffness * 1e9 * volume * 1e-27 / const.e


def breathing(barrier):
    result = minimize_scalar(
        lambda q: barrier * np.exp(-softening * q) + elastic * q**2 / 2,
        bounds=(0, 0.2), method="bounded")
    return result.fun, result.x


soft_direct, strain_direct = breathing(formula_direct)
soft_wrapped, strain_wrapped = breathing(formula_wrapped)
assert soft_wrapped > soft_direct
z = np.linspace(0, h / 2, 20001)
slope = np.gradient(site(z), z)
ideal_direct = -slope[z < d].min() / abs(charge) * 10
ideal_wrapped = slope[z > d].max() / abs(charge) * 10
breakdown = 5.0
assert min(ideal_direct, ideal_wrapped) > breakdown
film, gap, eps_r = 10.0, 0.02, 30.0
P_si = abs(dP["direct"]) / 2 * 0.01
E_dep = P_si * gap / (const.epsilon_0 * (film + eps_r * gap)) * 1e-8
dep_direct = abs(charge) * 2 * d * E_dep * 0.1
dep_wrapped = abs(charge) * 2 * (h / 2 - d) * E_dep * 0.1
block = 3.0**3 / volume

print(f"Repeat c, plane spacing h, shift d: {c:.3f}, {h:.3f}, {d:.3f} nm")
print(f"Volume per two mobile oxygens: {volume:.3f} nm^3")
print(f"Oxygen charge: {charge:.0f} e; site amplitude B: {B:.3f} eV")
print(f"Lateral spring: {spring:.0f} eV/nm^2")
print(f"O-O repulsion at h: {pair_at_h:.3f} eV; decay: {rho:.3f} nm")
print(f"cos(theta0): {cos0:.4f}")
print(f"Largest endpoint energy difference: "
      f"{max(abs(energy(*t)-E_A) for t in targets.values()):.1e} eV")
for name, target in targets.items():
    m = (target - A)[[0, 2]]
    print(f"{name}: moves of O1, O2: {m[0]:+.3f}, {m[1]:+.3f} nm")
    print(f"{name}: straight-line maximum: {linear[name]:.3f} eV")
    print(f"{name}: relaxed string maximum: {relaxed[name]:.3f} eV")
    print(f"{name}: lowest connection on grid: {lowest[name]:.3f} eV")
    print(f"{name}: polarization change: {dP[name]:+.1f} uC/cm^2")
    print(f"{name}: endpoint field term at +1 MV/cm: {work[name]:+.3f} eV")
print(f"Formula barrier, direct: {formula_direct:.4f} eV")
print(f"Formula barrier, wrapped swap: {formula_wrapped:.4f} eV")
print(f"Polarization quantum e*c/volume: {quantum:.1f} uC/cm^2")
print(f"Direct minus wrapped, in quanta: {quanta:.0f}")
print(f"Counterexample parameter g: {g_counter:.1f}")
print(f"Counterexample barrier, direct: {2*site(0,g_counter):.3f} eV")
print(f"Counterexample barrier, wrapped: {2*site(h/2,g_counter):.3f} eV")
print(f"Counterexample grid, direct/wrapped: "
      f"{counter_direct:.3f}/{counter_wrapped:.3f} eV")
print(f"Thermal energy at 300 K: {kT:.4f} eV")
print(f"Boltzmann gap direct/wrapped at 300 K: {rate_gap:.1f} decades")
print(f"Tunnelling crossover, direct/wrapped: "
      f"{crossover[0]:.0f}/{crossover[1]:.0f} K")
print(f"Breathing inputs: {stiffness:.0f} GPa, softening {softening:.0f}")
print(f"Breathing barrier, direct/wrapped: "
      f"{soft_direct:.3f}/{soft_wrapped:.3f} eV")
print(f"Breathing strain, direct/wrapped: "
      f"{100*strain_direct:.2f}/{100*strain_wrapped:.2f} percent")
print(f"Ideal switching field, direct/wrapped: "
      f"{ideal_direct:.1f}/{ideal_wrapped:.1f} MV/cm")
print(f"Rough breakdown field used: {breakdown:.0f} MV/cm")
print(f"Film, electrode gap, permittivity: {film:.0f} nm, {gap:.2f} nm, {eps_r:.0f}")
print(f"Initial depolarizing field, direct-centred branch: {E_dep:.2f} MV/cm")
print(f"Barrier shift on that branch at constant field, direct/wrapped: "
      f"{-dep_direct:+.3f}/{dep_wrapped:+.3f} eV")
print(f"Repeats in a 3 nm cube: {block:.0f}")
print(f"Concerted direct barrier of that cube: {block*formula_direct:.0f} eV")
print("every check passed")
```

It prints:

```
Repeat c, plane spacing h, shift d: 0.500, 0.250, 0.050 nm
Volume per two mobile oxygens: 0.065 nm^3
Oxygen charge: -2 e; site amplitude B: 0.250 eV
Lateral spring: 200 eV/nm^2
O-O repulsion at h: 0.080 eV; decay: 0.025 nm
cos(theta0): 0.3090
Largest endpoint energy difference: 0.0e+00 eV
direct: moves of O1, O2: -0.100, -0.100 nm
direct: straight-line maximum: 0.239 eV
direct: relaxed string maximum: 0.239 eV
direct: lowest connection on grid: 0.239 eV
direct: polarization change: +98.6 uC/cm^2
direct: endpoint field term at +1 MV/cm: -0.040 eV
raw swap: moves of O1, O2: +0.150, -0.350 nm
raw swap: straight-line maximum: 1762.814 eV
raw swap: relaxed string maximum: 2.440 eV
raw swap: lowest connection on grid: 2.441 eV
raw swap: polarization change: +98.6 uC/cm^2
raw swap: endpoint field term at +1 MV/cm: -0.040 eV
wrapped swap: moves of O1, O2: +0.150, +0.150 nm
wrapped swap: straight-line maximum: 0.857 eV
wrapped swap: relaxed string maximum: 0.857 eV
wrapped swap: lowest connection on grid: 0.855 eV
wrapped swap: polarization change: -147.9 uC/cm^2
wrapped swap: endpoint field term at +1 MV/cm: +0.060 eV
Formula barrier, direct: 0.2387 eV
Formula barrier, wrapped swap: 0.8568 eV
Polarization quantum e*c/volume: 123.2 uC/cm^2
Direct minus wrapped, in quanta: 2
Counterexample parameter g: 0.6
Counterexample barrier, direct: 0.382 eV
Counterexample barrier, wrapped: 0.343 eV
Counterexample grid, direct/wrapped: 0.381/0.343 eV
Thermal energy at 300 K: 0.0259 eV
Boltzmann gap direct/wrapped at 300 K: 10.4 decades
Tunnelling crossover, direct/wrapped: 44/61 K
Breathing inputs: 400 GPa, softening 10
Breathing barrier, direct/wrapped: 0.223/0.703 eV
Breathing strain, direct/wrapped: 1.29/3.66 percent
Ideal switching field, direct/wrapped: 18.5/45.8 MV/cm
Rough breakdown field used: 5 MV/cm
Film, electrode gap, permittivity: 10 nm, 0.02 nm, 30
Initial depolarizing field, direct-centred branch: 1.05 MV/cm
Barrier shift on that branch at constant field, direct/wrapped: -0.021/+0.032 eV
Repeats in a 3 nm cube: 415
Concerted direct barrier of that cube: 99 eV
every check passed
```
